In-plane heavy-hole mass of a hard-wall (001) quantum well

To turn the sheet density of holes in a quantum well into a Fermi energy, one must decide which in-plane mass to enter. The diagonal elements of the Luttinger Hamiltonian suggest m0/(γ1+γ2). For a GaAs well with rough parameters this is 0.110 m0, whereas the band-edge mass of the same Hamiltonian with hard walls is 0.137 m0. A parabolic Fermi energy based on the diagonal value is then 25 % too high relative to one based on the corrected mass. The difference comes from light-hole subbands that are empty and lie well above the occupied one.

**The model and its matrix elements**

Hole energies are counted upward. The growth axis z is [001], the well has width L and infinite walls, and k = (kx, ky) is the in-plane wavevector. There is no strain, electric field or bulk inversion asymmetry, and the split-off band is taken to be infinitely far away. The four-band Hamiltonian is

H = (ħ²/2m0) [ (γ1 + 5γ2/2)(k² + kz²) − 2γ2 Σᵢ Jᵢ²kᵢ² − 2γ3 Σ_{i<j} (JᵢJⱼ + JⱼJᵢ)kᵢkⱼ ],

with kz = −i d/dz and J the spin-3/2 matrices. The states |±3/2⟩ are heavy holes (HH) and |±1/2⟩ light holes (LH), named after their masses along z. Each envelope component vanishes at the walls.

The diagonal elements follow from ⟨Jz²⟩ = M² and ⟨Jx²⟩ = ⟨Jy²⟩ = (15/4 − M²)/2, where M is the spin projection. For M = ±3/2 these are 9/4 and 3/4; for M = ±1/2 they are 1/4 and 7/4. In units of ħ²/2m0, the diagonal elements are therefore

HH: (γ1 + γ2)k² + γh kz², γh = γ1 − 2γ2,
LH: (γ1 − γ2)k² + γl kz², γl = γ1 + 2γ2.

For the coupling of 3/2 to 1/2, use ⟨3/2|Jx|1/2⟩ = √3/2 and ⟨3/2|Jy|1/2⟩ = −i√3/2. The anticommutator with Jz multiplies each by 3/2 + 1/2 = 2, so that

⟨3/2|H|1/2⟩ = −2√3 γ3 k₋ kz, k± = kx ± iky.

The coupling of −3/2 to −1/2 has the same magnitude. Between 1/2 and −1/2 the factor is 1/2 − 1/2 = 0, so no linear term joins the two light states. The remaining coupling is

⟨3/2|H|−1/2⟩ = R = −√3 γ2(kx² − ky²) + 2√3 i γ3 kx ky,

which contains no kz. A similar element joins 1/2 to −3/2, and nothing joins 3/2 directly to −3/2.

At k = 0 the four components separate. With φn the normalized hard-wall functions, the levels are γh(nπ/L)² for HHn and γl(nπ/L)² for LHn. I assume 0 < γ2 < γ1/2, so that 0 < γh < γl and every light level lies above HH1. Define

ρ = √(γh/γl), 0 < ρ < 1.

Which terms contribute at order k²? The diagonal in-plane term does so in first order. The coupling linear in k does so in second order. R is itself of order k² and has no expectation value in HH1, so it first affects the energy at k⁴. The two members of the HH1 doublet are not joined at order k²: two linear steps starting from 3/2 lead to 1/2 and back to 3/2. Second-order perturbation theory, applied to each member separately, therefore gives the full k² coefficient of this model.

**First derivation: the sum over light-hole subbands**

Put the walls at z = 0 and z = L, so that φn = √(2/L) sin(nπz/L). The required matrix element is

⟨n|d/dz|1⟩ = (2π/L²) ∫₀ᴸ sin(nπz/L) cos(πz/L) dz
= (π/L²) ∫₀ᴸ [sin((n+1)πz/L) + sin((n−1)πz/L)] dz.

The integral of sin(pπz/L) over the well is 2L/(pπ) for odd p and zero for even p. Hence the element vanishes for odd n. For even n,

⟨n|d/dz|1⟩ = (2/L)[1/(n+1) + 1/(n−1)] = 4n/[L(n²−1)].

This is the parity rule: the derivative of a function even about the well centre is odd, so HH1 couples linearly to LH2, LH4 and so on, and not to LH1.

The squared coupling to LHn is

12γ3²k² × 16n²/[L²(n²−1)²].

The energy denominator, HH1 minus LHn, is −(π²/L²)(γl n² − γh). Dividing, and adding the diagonal term, gives the coefficient of k², which is m0/m:

m0/m = γ1 + γ2 − (192γ3²/π²) Σ_{n=2,4,…} n²/[(n²−1)²(γl n² − γh)].

The width has cancelled because the squared coupling and the denominator both scale as 1/L². Every term is negative. The light levels lie above HH1 and repel it downward by an amount that grows as k², so its dispersion is flatter and its mass larger. The terms fall as n⁻⁴.

To sum the series, write γl n² − γh = γl(n² − ρ²) and x = n². The partial fractions are

x/[(x−1)²(x−ρ²)] = 1/[(1−ρ²)(x−1)²] + [ρ²/(1−ρ²)²] [1/(x−ρ²) − 1/(x−1)].

The first coefficient is the value of x/(x−ρ²) at x = 1, and the second is the value of x/(x−1)² at x = ρ². The last coefficient is opposite to the second because the left side falls as 1/x² at large x and can have no 1/x term.

The sums come from a Fourier series. Expand cos(aθ) on −π/2 < θ < π/2 and continue it with period π, so that only cos(nθ) with even n occur. The constant term is 2s/(πa), with s = sin(πa/2). The coefficient of cos(nθ) is

(2/π) { sin[(n+a)π/2]/(n+a) + sin[(n−a)π/2]/(n−a) }
= (2s/π)(−1)^{n/2} [1/(n+a) − 1/(n−a)]
= −(4as/π)(−1)^{n/2}/(n²−a²).

The continued function is continuous at θ = π/2, where cos(nθ) = (−1)^{n/2}. Thus

cos(πa/2) = 2s/(πa) − (4as/π) Σ 1/(n²−a²),

and, after division by s,

U(a) ≡ Σ_{n even} 1/(n²−a²) = 1/(2a²) − π cot(πa/2)/(4a).

At a = 1 this gives U = 1/2. Differentiation with respect to a² squares the denominator:

Σ 1/(n²−a²)² = (1/2a) dU/da
= (1/2a) [−1/a³ + π cot(πa/2)/(4a²) + π²/(8a sin²(πa/2))].

At a = 1 the cotangent vanishes and the sum is (π²−8)/16. Inserting the three sums into the partial fractions gives

Σ n²/[(n²−1)²(n²−ρ²)]
= (π²−8)/[16(1−ρ²)] + [ρ²/(1−ρ²)²] [1/(2ρ²) − 1/2 − π cot(πρ/2)/(4ρ)].

Since ρ²[1/(2ρ²) − 1/2] = (1−ρ²)/2, that part contributes 8/[16(1−ρ²)] and cancels the −8. What remains is

π²/[16(1−ρ²)] − πρ cot(πρ/2)/[4(1−ρ²)²].

Multiply by −192γ3²/(π²γl). With γl(1−ρ²) = γl − γh = 4γ2, and hence γl(1−ρ²)² = 16γ2²/γl, the first part becomes −3γ3²/γ2 and the second 3γ3²γlρ cot(πρ/2)/(πγ2²). Because γlρ = √(γlγh),

m0/m = γ1 + γ2 − 3γ3²/γ2 + [3γ3²/(πγ2²)] √(γlγh) cot(πρ/2).

**Second derivation: the light-hole wave itself**

The same result follows without light-hole eigenstates or an infinite sum. Let u be measured from the well centre, set q = π/L, and take

φ = √(2/L) cos(qu), |u| < L/2.

At first order in k, a heavy hole with M = 3/2 acquires a component F in |1/2⟩. The coupling from 3/2 to 1/2 is −2√3 γ3 k₊kz. With kz = −i d/du it acts on φ as +2√3 i γ3 k₊ φ′. The |1/2⟩ row of the Schrödinger equation at order k is therefore

−γl F″ − γh q² F = −2√3 i γ3 k₊ φ′ = 2√3 i γ3 k₊ q √(2/L) sin(qu).

Write F = 2√3 i γ3 k₊ q √(2/L) G. Then

−γl G″ − γh q² G = sin(qu), G(±L/2) = 0.

A particular solution is sin(qu)/[(γl−γh)q²] = sin(qu)/(4γ2q²). It equals ±1/(4γ2q²) at the walls and so violates the boundary condition. The homogeneous equation is G″ = −ρ²q²G, with solutions sin(ρqu) and cos(ρqu). The odd solution removes the wall values. The even one must be absent, since cos(πρ/2) is not zero for 0 < ρ < 1. Hence

G = (1/4γ2q²) [ sin(qu) − sin(ρqu)/sin(πρ/2) ].

The light component contains two waves. One has the wavenumber q of the heavy hole that drives it. The other has the wavenumber ρq that a free light hole would have at the energy of HH1, and its amplitude is set by the walls.

Now project the |3/2⟩ row at order k² onto φ. The unknown second-order change of the heavy component drops out, because the zeroth-order operator minus the HH1 energy gives zero when it acts on φ to the left. The energy at order k² is then

(γ1+γ2)k² + ⟨φ|−2√3 γ3 k₋kz|F⟩ = (γ1+γ2)k² + 2√3 i γ3 k₋ ∫ φF′ du.

Integrate by parts; the boundary term vanishes with φ. The coupling term becomes −2√3 i γ3 k₋ ∫ φ′F du. Inserting φ′ = −q√(2/L) sin(qu) and F, and using (−i)(−1)(i) = −1 and k₋k₊ = k², gives

−(24γ3²q²k²/L) ∫ sin(qu) G du.

Two integrals over the well are needed. The first is ∫ sin²(qu) du = L/2. The second, with θ = qu, is

∫ sin(qu) sin(ρqu) du = (1/q) { sin[(1−ρ)π/2]/(1−ρ) − sin[(1+ρ)π/2]/(1+ρ) }
= (L/π) cos(πρ/2) × 2ρ/(1−ρ²),

since both sines equal cos(πρ/2). The correction to m0/m is therefore

−(6γ3²/γ2) { 1/2 − 2ρ cot(πρ/2)/[π(1−ρ²)] }.

Using 1/(1−ρ²) = γl/(4γ2), this is −3γ3²/γ2 + 3γ3²γlρ cot(πρ/2)/(πγ2²), as before.

**What the two terms mean**

The term −3γ3²/γ2 comes from the driven wave alone. It is also what second-order theory gives for a bulk heavy hole at fixed kz: the squared coupling 12γ3²k²kz² divided by the heavy–light difference 4γ2kz². In the bulk, plane waves with the same kz couple. In the well, parity forbids the coupling linear in k between HH1 and LH1, and the walls add the second wave. The cotangent term is that wall contribution. Without it the example below would have m0/m = 9.10 − 12.01 = −2.91, a negative in-plane mass. The bulk expression at kz = π/L is thus no substitute for the well calculation.

The two terms nearly cancel when γ2 is small. Let γ2 → 0 with γ1 and γ3 fixed, and set δ = 1−ρ. Then 1−ρ² = 2δ(1−δ/2) and cot(πρ/2) = tan(πδ/2) = (πδ/2)(1 + O(δ²)). The summed series becomes

(π²/32δ) [ (1−δ/2) − (1−δ) + O(δ²) ]/(1−δ/2)² → π²/64.

With γl → γ1 the correction tends to −(192γ3²/π²γ1)(π²/64), so that

m0/m → γ1 − 3γ3²/γ1.

The limit is finite even though each closed-form term diverges. For small γ2 the series is the safer expression in rounded arithmetic, because it avoids subtracting two large, nearly equal terms. The range of k over which the mass is useful in every direction also shrinks there. R couples HH1 to LH1, whose separation is 4γ2π²/L², and one needs |R| much smaller than this. Along [100] |R| = √3 γ2k² shrinks with γ2 as well, but along [110] it is √3 γ3k² and does not.

**What each derivation assumes**

Both derivations assume the same Hamiltonian, constant γ parameters, vanishing envelopes at the walls and an HH1 level not degenerate with a light level to which it couples. Both give a curvature at k = 0 and say nothing by themselves about how far the parabola extends.

They differ in what must be known. The sum requires the complete set of light-hole states and their matrix elements. In return it shows the parity rule, the sign of each contribution and the error of truncation. In a well with finite barriers the set includes continuum states, which must not be dropped without an estimate.

The differential equation requires one solution at one energy, with the correct boundary conditions. It includes bound and continuum states together, and it carries over to finite barriers if the walls are replaced by matching conditions at the interfaces. It does not show which subband matters most. Its closed form here depends on constant coefficients inside the well, whereas the sum can be used with numerically calculated states in any confining potential, provided the denominators remain nonzero. If the potential is not symmetric, odd n must be included too.

**A 10 nm GaAs well**

Take γ1 = 7.0, γ2 = 2.1 and γ3 = 2.9, rough rounded values for GaAs. Then γh = 2.8, γl = 11.2 and ρ = 1/2, so cot(πρ/2) = 1. With ħ²/2m0 = 0.0381 eV nm², the edge of HH1 is 0.0381 × 2.8 × (π/10)² eV = 10.5 meV, and LH2 lies at 168 meV. HH2 and LH1 coincide at 42.1 meV for these rounded values. This does not disturb HH1, which has neither of them as a degenerate partner.

The first term of the series is

−(192 × 2.9²/π²) × 4/[9 × (44.8 − 2.8)] = −1.731.

LH4 adds −0.066 and LH6 adds −0.012. The whole sum is −1.816, of which LH2 supplies 95 %. The closed form gives the same number:

−3 × 2.9²/2.1 = −12.014,
[3 × 2.9²/(π × 2.1²)] × 5.6 = +10.198.

Hence m0/m = 9.100 − 1.816 = 7.284 and m = 0.137 m0, or 1.25 × 10⁻³¹ kg. The diagonal mass is 0.110 m0, so the correction raises it by 25 %. The third digit depends on the parameter set: (γ1, γ2, γ3) = (6.98, 2.06, 2.93) and (6.85, 2.10, 2.90) give 0.140 and 0.141 m0, a rise of 26 %, and move the finite-barrier mass quoted below from 0.158 to 0.161 and 0.163 m0. Diagonalizing the full four-band Hamiltonian for this well, in a polynomial basis that uses none of the sine functions above, gives 7.2838 for the curvature along [110], equal to the closed form to the digits printed in the numerical output.

Now take a hole density of 2 × 10¹¹ cm⁻². For a doubly degenerate circular band, kF = √(2πp) = 0.112 nm⁻¹, where p is the density. The corrected parabola gives an energy of 3.49 meV at this wavevector, and the diagonal mass would give 4.36 meV. The full four-band dispersion gives 3.35 meV along [100] and 3.25 meV along [110]. The parabola is thus already 4 % and 7 % too high, relative to the full values.

The directional difference comes entirely from R, since without it the Hamiltonian is symmetric about the growth axis. As R contains no kz, it joins φ1 to LH1 alone and, at order k⁴, lowers the energy by |R|²L²/(4γ2π²). Here |R|² is 3γ2²k⁴ along [100] and 3γ3²k⁴ along [110]. At kF the difference between the two shifts is 0.087 meV, against 0.098 meV in the full dispersion; the remainder is of higher order in k. The mass ħk/v, where v is the group velocity, responds more strongly: it is 0.150 m0 along [100] and 0.160 m0 along [110], or 9 % and 17 % above the band-edge mass. A measurement that probes carriers at the Fermi level should not be compared with the band-edge value alone.

**Real wells**

A GaAs well between AlGaAs barriers has walls of finite height. With a barrier of 0.15 eV, a rough value for an aluminium fraction near 0.3, and the GaAs γ parameters kept in the barrier, HH1 drops from 10.5 to 7.7 meV and the mass rises from 0.137 to 0.158 m0. This 15 % change is the largest of the band-edge effects sized here for the 10 nm GaAs well, and is comparable with the correction derived above. The independence of width is also lost, since the barrier height introduces an energy that does not scale as 1/L². The parabola also fails sooner: at the same kF the parabola with 0.158 m0 is 9 % too high along [100] and 17 % along [110], and ħk/v is 0.192 and 0.227 m0, or 22 % and 44 % above the band-edge mass.

At this width the other effects are smaller at the band edge. With hard walls retained, a field of 20 kV/cm gives 0.138 m0, and a spin-orbit splitting of 0.34 eV in a six-band calculation also gives 0.138 m0. The field matters more in wider wells: at 20 nm the same 20 kV/cm gives 0.160 m0. A field also splits the HH1 doublet away from k = 0, so the doubly degenerate band used above applies to a symmetric well only. At 0.112 nm⁻¹ along [110], 20 kV/cm gives 3.09 and 3.36 meV, with ħk/v of 0.174 and 0.150 m0, in the 10 nm hard-wall well, and 1.65 and 3.24 meV at 20 nm. Fields of this size are ordinary: 2 × 10¹¹ cm⁻² holes supplied from one side correspond to 28 kV/cm at that edge of the gas, for a relative permittivity of 12.9. At 4 K the thermal energy is 0.34 meV, well below the Fermi energy. At 300 K it is 26 meV, close to the 32 meV separating HH1 from the next subband edge with hard walls and above the 15.5 meV separating it from LH1 with the 0.15 eV barrier, so a single band-edge mass no longer describes the hole population.

For hard-wall wells of the same width and rough parameters, the diagonal, corrected and six-band masses are:

Ge: 0.057, 0.071 and 0.072 m0,
Si: 0.216, 0.288 and 0.303 m0.

The parameters are (γ1, γ2, γ3) = (13.4, 4.2, 5.7) with a spin-orbit splitting of 0.29 eV for Ge, and (4.3, 0.34, 1.45) with 0.044 eV for Si. In Si the four-band LH2 level would lie about 75 meV above the bulk edge, more than the spin-orbit splitting, so the four-band assumption is not justified; the six-band mass is 5 % larger. The small γ2 of Si also narrows the useful range of k: in the four-band model at 0.112 nm⁻¹ the parabola is 22 % too high along [110].

Strain remains outside these numbers. If it raises the light levels relative to HH1 by a fixed energy, as compressive strain does in Ge wells between SiGe barriers, each denominator in the sum grows and the mass moves back toward the diagonal value within the four-band model. Different γ parameters in the barriers and bulk inversion asymmetry are also left out. So is the energy dependence of the γ parameters through coupling to the conduction band. As a rough estimate, lower γ1 by d/3 and γ2, γ3 by d/6, with d = Ep[1/Eg − 1/(Eg + E)] at the HH1 energy E. This gives 0.138 m0 for GaAs (Eg = 1.52 eV, Ep = 28.8 eV) and 0.073 m0 for Ge (0.90 eV, 26.3 eV), shifts larger than those from the split-off band.

Table of computed values

```
hbar^2/2m0 = 0.038100 eV nm^2
GaAs, rough: gamma1, gamma2, gamma3 = 7.00, 2.10, 2.90
well width = 10.0 nm
gamma_h = 2.800, gamma_l = 11.200, rho = 0.5000
HH1 edge = 10.53 meV
HH2 edge = 42.12 meV
LH1 edge = 42.12 meV
LH2 edge = 168.46 meV
LH4 edge = 673.85 meV
diagonal m0/m = 9.1000, mass = 0.1099 m0
LH2 contribution to m0/m = -1.73127
LH4 contribution to m0/m = -0.06595
LH6 contribution to m0/m = -0.01201
all LH contributions to m0/m = -1.81624
share of LH2 in the correction = 95.32 %
closed-form term -3 g3^2/g2 = -12.0143
closed-form cotangent term = 10.1980
corrected m0/m = 7.2838, mass = 0.1373 m0
corrected mass = 1.2506e-31 kg
mass increase over diagonal value = 24.9 %
four-band diagonalization, [110]: m0/m = 7.2838
GaAs: gammas 7.00, 2.10, 2.90; splitting 0.340 eV
  diagonal 0.1099, closed form 0.1373, six-band 0.1376 m0
Ge: gammas 13.40, 4.20, 5.70; splitting 0.290 eV
  diagonal 0.0568, closed form 0.0714, six-band 0.0716 m0
Si: gammas 4.30, 0.34, 1.45; splitting 0.044 eV
  diagonal 0.2155, closed form 0.2877, six-band 0.3033 m0
finite barrier 0.15 eV: HH1 edge = 7.69 meV
finite barrier: mass = 0.1576 m0
field 20 kV/cm: mass = 0.1383 m0
field: potential drop across well = 20.0 meV
hole density = 2.0e+11 cm^-2, kF = 0.1121 nm^-1
parabolic energy at kF = 3.487 meV
[100] at kF: energy = 3.349 meV, hbar k/v = 0.1498 m0
[110] at kF: energy = 3.251 meV, hbar k/v = 0.1603 m0
kT at 4 K = 0.345 meV
kT at 300 K = 25.852 meV
HH1 to next subband = 31.59 meV
```
